# Index and thickness of an oxide film from its transmission fringe envelopes: test program

```python
"""
Result under test: the index n and thickness d of a weakly absorbing film on
thick glass follow from the upper and lower envelopes of its transmission.
  n^2 = N + sqrt(N^2 - s^2),  N = 2 s (1/T_low - 1/T_up) + (s^2 + 1)/2,
  2 n d = m * wavelength, m integer at maxima and half-integer at minima.
Symbols: s = glass index, x = exp(-alpha d), alpha = absorption coefficient,
T_up and T_low = envelopes, k = imaginary part of the film index.
Wavelengths and thicknesses are in nm, alpha in 1/cm. Validity: n > s.
Synthetic spectra use characteristic matrices with a complex film index.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.signal import find_peaks

THICKNESS = 1040.0
NOISE = 0.001
WAVE = np.arange(440.0, 1801.0, 1.0)
HC_EV_NM = sc.h * sc.c / sc.e * 1e9


def film_index(wave):
    return 1.88 + 2.4e4 / wave**2


def film_alpha(wave):
    return 1.0e4 * np.exp((HC_EV_NM / wave - 3.2) / 0.15)


def glass_index(wave):
    return 1.505 + 4.0e3 / wave**2


def complex_index(wave):
    return film_index(wave) - 1j * film_alpha(wave) * 1e-7 * wave / (4 * np.pi)


def stack_transmission(wave, layers, glass):
    """Coherent layers (air side first) on incoherent glass, air behind."""
    m11 = np.ones_like(wave, dtype=complex)
    m22 = m11.copy()
    m12 = np.zeros_like(m11)
    m21 = np.zeros_like(m11)
    for index, thick in layers:
        delta = 2 * np.pi * index * thick / wave
        c, q = np.cos(delta), 1j * np.sin(delta)
        m11, m12, m21, m22 = (m11 * c + m12 * q * index, m11 * q / index + m12 * c,
                              m21 * c + m22 * q * index, m21 * q / index + m22 * c)
    front = 4 * glass / np.abs(m11 + m12 * glass + m21 + m22 * glass)**2
    b_rev, c_rev = m22 + m12, m21 + m11
    r_inside = (glass * b_rev - c_rev) / (glass * b_rev + c_rev)
    r_exit = ((glass - 1) / (glass + 1))**2
    return front * (1 - r_exit) / (1 - r_exit * np.abs(r_inside)**2)


def beam_sum(n, s, x, phase):
    """Explicit sum over beams, with real interface coefficients."""
    r_air, r_glass = (n - 1) / (n + 1), (n - s) / (n + s)
    trip = x * np.exp(-1j * phase)
    series = sum((r_air * r_glass * trip)**j for j in range(40))
    t_amp = 2 / (1 + n) * 2 * n / (n + s) * np.sqrt(x) * series
    r_amp = -r_glass + 2 * s / (s + n) * 2 * n / (n + s) * r_air * trip * series
    r_exit = ((s - 1) / (s + 1))**2
    bounces = sum((r_exit * np.abs(r_amp)**2)**j for j in range(40))
    return s * np.abs(t_amp)**2 * (1 - r_exit) * bounces


def coefficients(n, s):
    return (16 * n**2 * s, (n + 1)**3 * (n + s**2),
            2 * (n**2 - 1) * (n**2 - s**2), (n - 1)**3 * (n - s**2))


def fringe_formula(n, s, x, phase):
    a, b, c, d = coefficients(n, s)
    return a * x / (b - c * x * np.cos(phase) + d * x**2)


def index_from_envelopes(upper, lower, s):
    big_n = 2 * s * (1 / lower - 1 / upper) + (s**2 + 1) / 2
    return np.sqrt(big_n + np.sqrt(big_n**2 - s**2))


def attenuation_from_upper(upper, n, s):
    a, b, c, d = coefficients(n, s)
    e = (c + a / upper) / 2
    return b / (e + np.sqrt(e**2 - b * d))


def glass_from_spectrum(wave, bare):
    """Glass index from bare-glass transmission, smoothed in 1/wave^2."""
    values = 1 / bare + np.sqrt(1 / bare**2 - 1)
    fit = np.polyfit((1e3 / wave)**2, values, 1)
    return lambda w: np.polyval(fit, (1e3 / w)**2)


def local_extrema(wave, signal, sign, centres, widths):
    """Position and value of each extremum from a local quartic fit."""
    fine = np.linspace(-0.8, 0.8, 4001)
    places, values = [], []
    for centre, width in zip(centres, widths):
        near = np.abs(wave - centre) <= width
        fit = np.polyfit((wave[near] - centre) / width, signal[near], 4)
        curve = np.polyval(fit, fine)
        best = np.argmax(sign * curve)
        places.append(centre + width * fine[best])
        values.append(curve[best])
    return np.array(places), np.array(values)


def make_envelope(places, values):
    spline = CubicSpline(1e3 / places[::-1], values[::-1])
    return lambda w: spline(1e3 / w)


def analyse(wave, spectrum, glass_fn):
    """Complete recovery; uses only the spectrum and the glass index."""
    guesses = [wave[find_peaks(sign * spectrum, prominence=0.04)[0]]
               for sign in (1, -1)]
    together = np.sort(np.concatenate(guesses))
    touch, turning, envelopes = [], [], []
    for sign, centres in zip((1, -1), guesses):
        widths = np.array([0.5 * np.min(np.abs(together[together != c] - c))
                           for c in centres])
        places, values = local_extrema(wave, spectrum, sign, centres, widths)
        turning.append(places)
        envelope = make_envelope(places, values)
        for _ in range(3):
            places, ratio = local_extrema(wave, spectrum / envelope(wave),
                                          sign, places, widths)
            envelope = make_envelope(places, ratio * envelope(places))
        touch.append(places)
        envelopes.append(envelope)
    place = np.concatenate(touch)
    top = np.concatenate([np.ones(len(touch[0]), bool),
                          np.zeros(len(touch[1]), bool)])
    sorting = np.argsort(-place)
    place, top = place[sorting], top[sorting]
    turn = np.concatenate(turning)[sorting]
    assert np.all(top[1:] != top[:-1])          # maxima and minima alternate
    inside = ((place >= max(t.min() for t in touch))
              & (place <= min(t.max() for t in touch)))
    upper, lower, s = envelopes[0](place), envelopes[1](place), glass_fn(place)
    n_env = index_from_envelopes(upper[inside], lower[inside], s[inside])
    steps = 0.5 * np.arange(len(place))
    slope, cut = np.polyfit(n_env / place[inside], steps[inside], 1)
    shift = 0.0 if top[0] else 0.5
    first = np.round(-cut - shift) + shift
    order = first + steps
    d_each = order[inside] * place[inside] / (2 * n_env)
    d = d_each.mean()
    n = order * place / (2 * d)
    x = attenuation_from_upper(upper[top], n[top], s[top])
    cauchy = np.polyfit(1 / place**2 * 1e6, n, 1)
    return SimpleNamespace(place=place, turn=turn, top=top, inside=inside,
                           upper=upper, lower=lower, s=s, n_env=n_env,
                           raw_first=-cut, first=first, order=order,
                           d_line=slope / 2, d_each=d_each, d=d, n=n,
                           alpha=-np.log(x) / d * 1e7, cauchy=cauchy,
                           n550=np.polyval(cauchy, 1e6 / 550.0**2))


# ---- algebra against explicit beam sums ----
phases = np.linspace(0, 2 * np.pi, 721)
for n_try, s_try, x_try in ((1.95, 1.52, 1.0), (2.0, 1.5, 0.8), (2.6, 1.52, 0.6)):
    summed = beam_sum(n_try, s_try, x_try, phases)
    assert np.allclose(summed, fringe_formula(n_try, s_try, x_try, phases), atol=1e-11)
    assert abs(index_from_envelopes(summed.max(), summed.min(), s_try) - n_try) < 1e-8
    assert abs(attenuation_from_upper(summed.max(), n_try, s_try) - x_try) < 1e-8
# below the glass index the bright and dark conditions change places
assert beam_sum(1.38, 1.52, 1.0, 0.0) < beam_sum(1.38, 1.52, 1.0, np.pi)
# without absorption the upper envelope is the bare glass, for any film index above s
for n_try in (1.7, 2.3):
    bare_one = stack_transmission(np.array([600.0]), [], 1.52)[0]
    assert abs(beam_sum(n_try, 1.52, 1.0, 0.0) - bare_one) < 1e-12

# ---- clean synthetic spectra ----
glass = glass_index(WAVE)
bare_clean = stack_transmission(WAVE, [], glass)
film_clean = stack_transmission(WAVE, [(complex_index(WAVE), THICKNESS)], glass)
glass_fn = glass_from_spectrum(WAVE, bare_clean)
assert np.max(np.abs(glass_fn(WAVE) - glass)) < 1e-7
x_true = np.exp(-film_alpha(WAVE) * 1e-7 * THICKNESS)
k_effect = np.max(np.abs(film_clean - fringe_formula(
    film_index(WAVE), glass, x_true, 4 * np.pi * film_index(WAVE) * THICKNESS / WAVE)))
assert k_effect < 2e-3

clean = analyse(WAVE, film_clean, glass_fn)
true_order = 2 * film_index(clean.place) * THICKNESS / clean.place
turn_order = 2 * film_index(clean.turn) * THICKNESS / clean.turn
touch_miss = np.max(np.abs(true_order - clean.order))
turn_miss = np.max(np.abs(turn_order - clean.order))
assert touch_miss < turn_miss
assert abs(clean.d - THICKNESS) < 4
assert np.max(np.abs(clean.n - film_index(clean.place))) < 0.01
short_top = clean.place[clean.top][-1]
assert abs(clean.alpha[-1] / film_alpha(short_top) - 1) < 0.10

# ---- error amplification in the two-maxima thickness formula ----
def maximum_place(m):
    return brentq(lambda w: 2 * film_index(w) * THICKNESS / w - m, 400, 2500)


def pair_thickness(w1, w2, n1, n2):
    return w1 * w2 / (2 * (w1 * n2 - w2 * n1))


w6, w7 = maximum_place(6), maximum_place(7)
d_pair_exact = pair_thickness(w6, w7, film_index(w6), film_index(w7))
d_pair_off = pair_thickness(w6, w7, film_index(w6), 1.001 * film_index(w7))
assert abs(d_pair_exact - THICKNESS) < 1e-6
assert abs(d_pair_off - THICKNESS / (1 + 7 * 0.001)) < 1e-6

# ---- noisy spectra: one worked case and repeated draws ----
rng = np.random.default_rng(12)
runs = []
for _ in range(100):
    noisy_glass = glass_from_spectrum(WAVE, bare_clean + NOISE * rng.standard_normal(WAVE.size))
    runs.append(analyse(WAVE, film_clean + NOISE * rng.standard_normal(WAVE.size), noisy_glass))
case = runs[0]
d_runs = np.array([r.d for r in runs])
n_runs = np.array([r.n550 for r in runs])
raw_runs = np.array([r.raw_first for r in runs])
assert all(r.first == 2.5 for r in runs)
assert np.max(np.abs(d_runs - THICKNESS)) < 10
assert np.max(np.abs(case.n - film_index(case.place))) < 0.02
product = d_runs * n_runs
assert product.std() / product.mean() < d_runs.std() / d_runs.mean()

tops_inside = case.top[case.inside]
w_top, n_top = case.place[case.inside][tops_inside], case.n_env[tops_inside]
d_pairs = pair_thickness(w_top[:-1], w_top[1:], n_top[:-1], n_top[1:])
assert d_pairs.std() > case.d_each.std()
spreads = []
for change in (-1, 0, 1):
    trial = (case.order[case.inside] + change) * case.place[case.inside] / (2 * case.n_env)
    spreads.append(100 * trial.std() / trial.mean())
assert spreads[1] < min(spreads[0], spreads[2])

# ---- effects that the method neglects, one at a time, without noise ----
wedge = np.mean([stack_transmission(WAVE, [(complex_index(WAVE), THICKNESS + t)], glass)
                 for t in np.linspace(-10, 10, 41)], axis=0)
slit = np.mean([stack_transmission(WAVE + t, [(complex_index(WAVE + t), THICKNESS)],
                                   glass_index(WAVE + t))
                for t in np.linspace(-2.5, 2.5, 11)], axis=0)
rough_index = np.sqrt((complex_index(WAVE)**2 + 1) / 2)
rough = stack_transmission(WAVE, [(rough_index, 6.0),
                                  (complex_index(WAVE), THICKNESS - 3.0)], glass)
CARRIERS, MASS, MOBILITY = 1e25, 0.34 * sc.m_e, 15e-4      # SI units


def index_with_carriers(wave):
    omega = 2 * np.pi * sc.c / (wave * 1e-9)
    plasma2 = CARRIERS * sc.e**2 / (sc.epsilon_0 * MASS)
    rate = sc.e / (MASS * MOBILITY)
    return np.sqrt(complex_index(wave)**2 - plasma2 / (omega**2 - 1j * omega * rate))


carriers = stack_transmission(WAVE, [(index_with_carriers(WAVE), THICKNESS)], glass)
cases = [("none (clean)", film_clean, glass_fn, film_index),
         ("thickness +-10 nm", wedge, glass_fn, film_index),
         ("slit 5 nm", slit, glass_fn, film_index),
         ("glass index +0.01", film_clean, lambda w: glass_fn(w) + 0.01, film_index),
         ("T scale -0.5 %", 0.995 * film_clean, glass_fn, film_index),
         ("6 nm rough layer", rough, glass_fn, film_index),
         ("carriers 1e19 cm^-3", carriers, glass_fn,
          lambda w: index_with_carriers(w).real)]
effects = {}
for name, spectrum, s_fn, truth in cases:
    res = analyse(WAVE, spectrum, s_fn)
    assert res.first == 2.5
    miss = res.n - truth(res.place)
    effects[name] = (res, res.d - THICKNESS,
                     np.interp(550.0, res.place[::-1], miss[::-1]), np.max(np.abs(miss)))
for name in ("thickness +-10 nm", "slit 5 nm"):      # lost contrast: n low, d high
    assert effects[name][0].d > clean.d and effects[name][0].n550 < clean.n550
scaled = effects["T scale -0.5 %"][0]
assert abs(scaled.n550 - clean.n550) < 0.005
assert scaled.alpha[-2] - clean.alpha[-2] > 30

# ---- printed numbers ----
print(f"true d = {THICKNESS:.1f} nm; noise in T = {NOISE:.4f}; step = 1 nm")
print("true n = 1.88 + 0.024/(wavelength in um)^2".replace(
    "1.88", f"{film_index(1e9):.3f}").replace("0.024", f"{(film_index(1e3)-film_index(1e9)):.4f}"))
print(f"at 550 nm: true n = {film_index(550.):.4f}, s = {glass_index(550.):.4f}")
print(f"alpha at 440, 550 nm = {film_alpha(440.):.1f}, {film_alpha(550.):.2f} 1/cm")
print(f"largest change of T from k at interfaces = {k_effect:.2e}")
print(f"clean: largest order miss, turning points = {turn_miss:.4f}")
print(f"clean: largest order miss, touching points = {touch_miss:.4f}")
print(f"clean: turning minus recovered touching point, shortest max = {(clean.turn-clean.place)[-1]:.2f} nm")
up0 = fringe_formula(film_index(550.), glass_index(550.), 1.0, 0.0)
low0 = fringe_formula(film_index(550.), glass_index(550.), 1.0, np.pi)
dn = index_from_envelopes(up0, low0 + 0.001, glass_index(550.)) - film_index(550.)
print(f"550 nm, no absorption: T_up = {up0:.4f}, T_low = {low0:.4f}")
print(f"change of n for T_low + 0.001 = {dn:.4f}")
print(f"n at order 7 up 0.1 %: two-maxima d = {d_pair_off:.2f} nm")
print("NOISY CASE: m, wavelength/nm, T_up, T_low, s, n_env, d/nm, n, true n")
inner = 0
for i, w in enumerate(case.place):
    if case.inside[i]:
        middle = (f"{case.upper[i]:.4f} {case.lower[i]:.4f} {case.s[i]:.4f} "
                  f"{case.n_env[inner]:.4f} {case.d_each[inner]:.1f}")
        inner += 1
    else:
        middle = "(one envelope not interpolated)"
    print(f"{case.order[i]:.1f} {w:.1f} {middle} {case.n[i]:.4f} {film_index(w):.4f}")
print(f"first order before rounding = {case.raw_first:.3f}, after = {case.first:.1f}")
print(f"d from line slope = {case.d_line:.1f} nm; final d = {case.d:.1f} nm")
print("two-maxima d (nm): " + " ".join(f"{v:.1f}" for v in d_pairs))
print("spread of d, order -1, 0, +1 (%): " + " ".join(f"{v:.2f}" for v in spreads))
print(f"fitted n = {case.cauchy[1]:.4f} + {case.cauchy[0]:.4f}/(um)^2; n(550) = {case.n550:.4f}")
for j in (-1, -2, -3):
    w = case.place[case.top][j]
    print(f"alpha at {w:.1f} nm: found {case.alpha[j]:.1f}, true {film_alpha(w):.1f} 1/cm")
print(f"100 draws: d = {d_runs.mean():.2f} nm, std {d_runs.std(ddof=1):.2f} nm")
print(f"100 draws: n(550) = {n_runs.mean():.4f}, std {n_runs.std(ddof=1):.4f}")
print(f"relative std of d, n*d = {100*d_runs.std()/d_runs.mean():.4f}, "
      f"{100*product.std()/product.mean():.4f} %")
print(f"unrounded first order: {raw_runs.min():.3f} to {raw_runs.max():.3f}")
print("NEGLECTED EFFECT: error of d/nm, of n near 550 nm, largest |error of n|")
for name, (res, d_miss, n_miss, n_worst) in effects.items():
    print(f"{name}: {d_miss:+.2f}, {n_miss:+.4f}, {n_worst:.4f}")
print(f"alpha at {clean.place[clean.top][-2]:.1f} nm: clean {clean.alpha[-2]:.1f}, "
      f"T scale -0.5 % {scaled.alpha[-2]:.1f} 1/cm")
n_car = index_with_carriers(np.array([1550.0]))[0]
print(f"carriers, 1550 nm: change of n = {n_car.real-film_index(1550.):.4f}, "
      f"k = {-n_car.imag:.4f}")
print(f"carrier case: mass = {MASS/sc.m_e:.2f} m_e, mobility = {MOBILITY*1e4:.0f} cm2/Vs")
print("no test failed")
```

Printed output:

```
true d = 1040.0 nm; noise in T = 0.0010; step = 1 nm
true n = 1.880 + 0.0240/(wavelength in um)^2
at 550 nm: true n = 1.9593, s = 1.5182
alpha at 440, 550 nm = 782.5, 18.27 1/cm
largest change of T from k at interfaces = 3.24e-04
clean: largest order miss, turning points = 0.0210
clean: largest order miss, touching points = 0.0052
clean: turning minus recovered touching point, shortest max = 0.73 nm
550 nm, no absorption: T_up = 0.9187, T_low = 0.7842
change of n for T_low + 0.001 = -0.0030
n at order 7 up 0.1 %: two-maxima d = 1032.77 nm
NOISY CASE: m, wavelength/nm, T_up, T_low, s, n_env, d/nm, n, true n
2.5 1572.9 (one envelope not interpolated) 1.8898 1.8897
3.0 1313.0 0.9215 0.8048 1.5072 1.8938 1039.9 1.8929 1.8939
3.5 1128.6 0.9210 0.8033 1.5080 1.8979 1040.7 1.8984 1.8988
4.0 990.7 0.9207 0.8016 1.5090 1.9034 1041.0 1.9045 1.9045
4.5 883.4 0.9205 0.7995 1.5100 1.9099 1040.8 1.9105 1.9108
5.0 797.9 0.9202 0.7973 1.5112 1.9170 1040.6 1.9172 1.9177
5.5 728.1 0.9198 0.7948 1.5124 1.9248 1040.2 1.9244 1.9253
6.0 670.3 0.9193 0.7920 1.5138 1.9334 1040.1 1.9328 1.9334
6.5 621.6 0.9187 0.7891 1.5152 1.9418 1040.4 1.9418 1.9421
7.0 579.9 0.9181 0.7863 1.5168 1.9502 1040.8 1.9508 1.9514
7.5 543.8 0.9170 0.7824 1.5184 1.9609 1040.0 1.9601 1.9612
8.0 512.5 0.9127 0.7762 1.5201 1.9718 1039.6 1.9702 1.9714
8.5 485.1 0.9024 0.7665 1.5219 1.9801 1041.1 1.9814 1.9820
9.0 460.9 (one envelope not interpolated) 1.9932 1.9930
first order before rounding = 2.499, after = 2.5
d from line slope = 1040.2 nm; final d = 1040.4 nm
two-maxima d (nm): 1044.3 1038.7 1038.1 1044.5 1031.5
spread of d, order -1, 0, +1 (%): 8.08 0.04 5.48
fitted n = 1.8796 + 0.0240/(um)^2; n(550) = 1.9588
alpha at 460.9 nm: found 332.4, true 334.5 1/cm
alpha at 512.5 nm: found 53.5, true 54.9 1/cm
alpha at 579.9 nm: found 9.7, true 8.4 1/cm
100 draws: d = 1040.28 nm, std 0.27 nm
100 draws: n(550) = 1.9591, std 0.0005
relative std of d, n*d = 0.0261, 0.0063 %
unrounded first order: 2.489 to 2.513
NEGLECTED EFFECT: error of d/nm, of n near 550 nm, largest |error of n|
none (clean): +0.26, -0.0003, 0.0008
thickness +-10 nm: +4.39, -0.0080, 0.0086
slit 5 nm: +1.34, -0.0023, 0.0028
glass index +0.01: -4.58, +0.0089, 0.0100
T scale -0.5 %: -0.62, +0.0014, 0.0023
6 nm rough layer: +0.93, -0.0015, 0.0021
carriers 1e19 cm^-3: +0.34, -0.0004, 0.0026
alpha at 512.6 nm: clean 55.9, T scale -0.5 % 100.0 1/cm
carriers, 1550 nm: change of n = -0.0156, k = 0.0044
carrier case: mass = 0.34 m_e, mobility = 15 cm2/Vs
no test failed
```
